**Adjacent-gap ratios in the cubic Anderson model**

The program computes the mean ratio ⟨r⟩ of the smaller to the larger of two successive level gaps, for disorder widths W = 5t and 40t, where t is the hopping energy and L the number of sites along the cube edge. It asserts the Poisson value 2 ln 2 − 1 against sampled independent levels, and the 3×3 Gaussian orthogonal ensemble (GOE) value 4 − 2√3 by symbolic differentiation, quadrature and sampled matrices. For L = 10 it asserts that ⟨r⟩ lies within 0.02 of the large-matrix GOE value at W = 5t and within 0.03 of the Poisson value at W = 40t. The output gives 0.5365 ± 0.0038 and 0.3979 ± 0.0063, a difference of 18.8 standard errors. Further assertions cover the clean-lattice spectrum, the small effect of unfolding, and the growth of the participation number with volume at W = 5t but not at 40t. The last one concerns states adjacent in energy at W = 40t and L = 6. Each pair of eigenvectors is first rotated into its two most localized combinations. Small gaps must then be less than half as frequent for pairs whose combinations peak within two bonds of each other as for more distant pairs. The printed fractions are 0.0108, which rests on only four small gaps, and 0.1346. The rotation matters: if distance is measured between the peaks of the eigenvectors themselves, the fraction within two bonds is 0.1072, because nearly degenerate distant states can mix and peak on the same site.

## Numerical verification

```python
# Result under test: in the cubic Anderson model the mean adjacent-gap ratio
# at the band centre is near the GOE value (0.53) for W = 5t and near the
# Poisson value 2 ln 2 - 1 (0.386) for W = 40t.
# H = site energies uniform on [-W/2, W/2] plus hopping -t, periodic cube.
# r = min(s, s') / max(s, s') for successive level gaps s, s'.
# L: sites per edge; W: disorder width; all energies in units of t = 1.
# GOE: Gaussian orthogonal ensemble of real symmetric random matrices.
import numpy as np
import sympy as sp
from scipy.integrate import quad

rng = np.random.default_rng(20417)


def gap_ratios(levels):
    gaps = np.diff(levels, axis=-1)
    a, b = gaps[..., :-1], gaps[..., 1:]
    return np.minimum(a, b) / np.maximum(a, b)


def hopping_matrix(L):
    ring = np.zeros((L, L))
    for i in range(L):
        ring[i, (i + 1) % L] = ring[(i + 1) % L, i] = -1.0
    one = np.eye(L)
    return (np.kron(np.kron(ring, one), one)
            + np.kron(np.kron(one, ring), one)
            + np.kron(np.kron(one, one), ring))


def central_third(N):
    count = N // 3
    start = (N - count) // 2
    return slice(start, start + count)


def rotate(u, v, angle):
    return (np.cos(angle) * u + np.sin(angle) * v,
            -np.sin(angle) * u + np.cos(angle) * v)


def fourth_powers(u, v):
    return np.sum(u**4 + v**4, axis=0)


def most_localized_pairs(u, v):
    # rotation of each column pair that maximizes the sum of fourth powers
    D, P = u**2 - v**2, u * v
    angle = np.arctan2(np.sum(D * P, axis=0),
                       np.sum(D**2 / 4 - P**2, axis=0)) / 4
    return rotate(u, v, angle)


def bond_distance(site_a, site_b, L):
    d = np.abs(site_a - site_b)
    return np.minimum(d, L - d).sum(axis=1)


# Clean lattice: matrix spectrum against plane-wave energies
L_clean = 6
k = 2 * np.pi * np.arange(L_clean) / L_clean
c = -2 * np.cos(k)
plane_waves = np.sort((c[:, None, None] + c[None, :, None] + c).ravel())
clean = np.linalg.eigvalsh(hopping_matrix(L_clean))
assert np.allclose(clean, plane_waves, atol=1e-10)
distinct, multiplicity = np.unique(np.round(clean, 7), return_counts=True)
assert multiplicity.max() > 1

# Poisson reference: sorted independent site energies (the t = 0 model)
poisson = 2 * np.log(2) - 1
site_levels = np.sort(rng.uniform(-0.5, 0.5, (300, 1000)), axis=1)
poisson_sampled = gap_ratios(site_levels).mean()
assert abs(poisson_sampled - poisson) < 0.003

# 3x3 GOE: density and antiderivatives, then sampled matrices
x = sp.symbols('x', positive=True)
Q = 1 + x + x**2
F_norm = (4*x**3 + 6*x**2 - 6*x - 4) / (27 * Q**sp.Rational(3, 2))
F_mean = -(2*x**3 + 30*x**2 + 24*x + 16) / (27 * Q**sp.Rational(3, 2))
for F, numerator in ((F_norm, x + x**2), (F_mean, x**2 + x**3)):
    residue = sp.simplify(sp.diff(F, x) * Q**sp.Rational(5, 2) - numerator)
    assert residue == 0
surmise = 4 - 2 * np.sqrt(3)


def density(r):
    return 27 / 4 * (r + r * r) / (1 + r + r * r)**2.5


assert abs(quad(density, 0, 1)[0] - 1) < 1e-10
assert abs(quad(lambda r: r * density(r), 0, 1)[0] - surmise) < 1e-10
A = rng.normal(size=(200000, 3, 3))
r3 = gap_ratios(np.linalg.eigvalsh((A + A.transpose(0, 2, 1)) / 2)).ravel()
below_formula = quad(density, 0, 0.3)[0]
below_sampled = np.mean(r3 < 0.3)
assert abs(r3.mean() - surmise) < 0.003
assert abs(below_sampled - below_formula) < 0.004

# Large-matrix GOE reference, centre of the spectrum
goe_size, goe_samples = 120, 600
goe_means = []
for _ in range(goe_samples):
    A = rng.normal(size=(goe_size, goe_size))
    E = np.linalg.eigvalsh((A + A.T) / 2)
    goe_means.append(gap_ratios(E[goe_size // 4:3 * goe_size // 4]).mean())
goe = np.mean(goe_means)
goe_error = np.std(goe_means, ddof=1) / np.sqrt(goe_samples)
assert abs(goe - surmise) < 0.015

# Anderson model: (samples, samples with eigenvectors) for each size
plan = {6: (100, 100), 8: (24, 5), 10: (12, 0)}
widths = (5.0, 40.0)
result, participation, example, unfold_shift = {}, {}, {}, {}
pair_distance, peak_distance, pair_small = [], [], []
for L, (samples, with_vectors) in plan.items():
    N = L**3
    hop = hopping_matrix(L)
    window = central_third(N)
    coords = np.array(np.unravel_index(np.arange(N), (L, L, L))).T
    for W in widths:
        means, gaps, edges, part, unfolded = [], [], [], [], []
        for sample in range(samples):
            H = hop.copy()
            H[np.diag_indices(N)] = rng.uniform(-W / 2, W / 2, N)
            if sample < with_vectors:
                E, V = np.linalg.eigh(H)
                states = V[:, window]
                part.append(np.mean(1 / np.sum(states**4, axis=0)))
            else:
                E = np.linalg.eigvalsh(H)
            E = E[window]
            s = np.diff(E)
            means.append(gap_ratios(E).mean())
            gaps.append(s.mean())
            edges.append((E[-1] - E[0]) / 2)
            if L == 10:
                z = (E - E.mean()) / E.std()
                fit = np.polyfit(z, np.arange(len(E)), 3)
                unfolded.append(gap_ratios(np.polyval(fit, z)).mean())
                if sample == 0:
                    m = len(E) // 2
                    example[W] = E[m:m + 4]
            if L == 6 and W == 40.0:
                u, v = states[:, :-1], states[:, 1:]
                p, q = most_localized_pairs(u, v)
                if sample == 0:
                    scan = [fourth_powers(*rotate(u, v, angle))
                            for angle in np.linspace(0, np.pi / 2, 181)]
                    best = np.max(scan, axis=0)
                    found = fourth_powers(p, q)
                    assert np.all(found >= best - 1e-12)
                    assert np.max(found - best) < 0.001
                for a, b, store in ((p, q, pair_distance),
                                    (u, v, peak_distance)):
                    site_a = coords[np.argmax(a**2, axis=0)]
                    site_b = coords[np.argmax(b**2, axis=0)]
                    store.extend(bond_distance(site_a, site_b, L))
                pair_small.extend(s < 0.2 * s.mean())
        error = np.std(means, ddof=1) / np.sqrt(samples)
        result[L, W] = (np.mean(means), error, np.mean(gaps), np.mean(edges))
        if part:
            participation[L, W] = np.mean(part)
        if unfolded:
            unfold_shift[W] = np.mean(unfolded) - np.mean(means)

r_metal, e_metal = result[10, 5.0][:2]
r_local, e_local = result[10, 40.0][:2]
# 0.02 is about four standard errors of some 4000 ratios; the localized case
# is allowed 0.03 because a finite cube keeps some level repulsion.
assert abs(r_metal - goe) < 0.02
assert abs(r_local - poisson) < 0.03
separation = (r_metal - r_local) / np.hypot(e_metal, e_local)
assert separation > 8
assert all(abs(v) < 0.002 for v in unfold_shift.values())
growth = {W: participation[8, W] / participation[6, W] for W in widths}
assert growth[5.0] > 1.8 and abs(growth[40.0] - 1) < 0.15

pair_small = np.array(pair_small)
near = np.array(pair_distance) <= 2
near_by_peak = np.array(peak_distance) <= 2
same_peak = np.array(peak_distance) == 0
near_fraction = pair_small[near].mean()
far_fraction = pair_small[~near].mean()
peak_fraction = pair_small[near_by_peak].mean()

print(f"Poisson mean ratio, 2 ln 2 - 1: {poisson:.4f}")
print(f"Independent site energies, sampled mean ratio: {poisson_sampled:.4f}")
print(f"3x3 GOE mean ratio, 4 - 2 sqrt 3: {surmise:.4f}")
print(f"3x3 GOE, sampled mean ratio: {r3.mean():.4f}")
print(f"3x3 GOE, P(r < 0.3): formula {below_formula:.4f}, "
      f"sampled {below_sampled:.4f}")
print(f"GOE {goe_size}x{goe_size}, {goe_samples} matrices, central half: "
      f"{goe:.4f} +/- {goe_error:.4f}")
print(f"Clean cube L = {L_clean}: {L_clean**3} states, {len(distinct)} "
      f"distinct levels, largest degeneracy {multiplicity.max()}")
for W in widths:
    for L in plan:
        r, err, gap, edge = result[L, W]
        print(f"W = {W:.0f} t, L = {L}, {plan[L][0]} samples: "
              f"<r> = {r:.4f} +/- {err:.4f}")
        print(f"   mean gap {gap:.4f} t, window half-width {edge:.2f} t")
for W in widths:
    E = example[W]
    print(f"W = {W:.0f} t, L = 10, four levels (t): "
          + ", ".join(f"{v:.5f}" for v in E))
    print("   gaps (t): " + ", ".join(f"{v:.5f}" for v in np.diff(E))
          + "; ratios: " + ", ".join(f"{v:.3f}" for v in gap_ratios(E)))
for W in widths:
    print(f"W = {W:.0f} t: change of <r> on unfolding, L = 10: "
          f"{unfold_shift[W]:+.5f}")
    print(f"   participation number (sites): L = 6 {participation[6, W]:.2f},"
          f" L = 8 {participation[8, W]:.2f}, quotient {growth[W]:.3f}")
print(f"Volume quotient, L = 8 to L = 6: {8**3 / 6**3:.3f}")
print("W = 40 t, L = 6, fraction of gaps below 0.2 mean gap:")
print(f"   localized pair within 2 bonds: {near_fraction:.4f} "
      f"({near.sum()} pairs)")
print(f"   localized pair farther apart: {far_fraction:.4f} "
      f"({(~near).sum()} pairs)")
print(f"   eigenvector peaks within 2 bonds: {peak_fraction:.4f} "
      f"({near_by_peak.sum()} pairs)")
print(f"   pairs with both eigenvector peaks on one site: {same_peak.sum()}, "
      f"of these with small gap: {pair_small[same_peak].sum()}")
print(f"L = 10: difference of the two <r>: {r_metal - r_local:.4f}, "
      f"or {separation:.1f} standard errors")
print(f"L = 10: W = 5 t minus GOE {r_metal - goe:+.4f}; "
      f"W = 40 t minus Poisson {r_local - poisson:+.4f}")
assert near_fraction < 0.5 * far_fraction
print("tests ok")
```

Printed output:

```
Poisson mean ratio, 2 ln 2 - 1: 0.3863
Independent site energies, sampled mean ratio: 0.3862
3x3 GOE mean ratio, 4 - 2 sqrt 3: 0.5359
3x3 GOE, sampled mean ratio: 0.5369
3x3 GOE, P(r < 0.3): formula 0.2141, sampled 0.2128
GOE 120x120, 600 matrices, central half: 0.5318 +/- 0.0017
Clean cube L = 6: 216 states, 13 distinct levels, largest degeneracy 36
W = 5 t, L = 6, 100 samples: <r> = 0.5313 +/- 0.0037
   mean gap 0.0393 t, window half-width 1.39 t
W = 5 t, L = 8, 24 samples: <r> = 0.5259 +/- 0.0047
   mean gap 0.0167 t, window half-width 1.41 t
W = 5 t, L = 10, 12 samples: <r> = 0.5365 +/- 0.0038
   mean gap 0.0085 t, window half-width 1.41 t
W = 40 t, L = 6, 100 samples: <r> = 0.4229 +/- 0.0043
   mean gap 0.1869 t, window half-width 6.64 t
W = 40 t, L = 8, 24 samples: <r> = 0.4137 +/- 0.0057
   mean gap 0.0804 t, window half-width 6.79 t
W = 40 t, L = 10, 12 samples: <r> = 0.3979 +/- 0.0063
   mean gap 0.0413 t, window half-width 6.86 t
W = 5 t, L = 10, four levels (t): 0.00953, 0.01225, 0.02431, 0.03551
   gaps (t): 0.00272, 0.01207, 0.01120; ratios: 0.225, 0.928
W = 40 t, L = 10, four levels (t): -0.26010, -0.21109, -0.14905, -0.11733
   gaps (t): 0.04901, 0.06204, 0.03172; ratios: 0.790, 0.511
W = 5 t: change of <r> on unfolding, L = 10: +0.00001
   participation number (sites): L = 6 66.60, L = 8 148.76, quotient 2.233
W = 40 t: change of <r> on unfolding, L = 10: +0.00001
   participation number (sites): L = 6 2.91, L = 8 2.96, quotient 1.017
Volume quotient, L = 8 to L = 6: 2.370
W = 40 t, L = 6, fraction of gaps below 0.2 mean gap:
   localized pair within 2 bonds: 0.0108 (371 pairs)
   localized pair farther apart: 0.1346 (6729 pairs)
   eigenvector peaks within 2 bonds: 0.1072 (485 pairs)
   pairs with both eigenvector peaks on one site: 143, of these with small gap: 49
L = 10: difference of the two <r>: 0.1385, or 18.8 standard errors
L = 10: W = 5 t minus GOE +0.0047; W = 40 t minus Poisson +0.0116
tests ok
```
